# Merz's Law from a Cylindrical Domain Nucleus in a Ferroelectric Film: verification in Python

```python
# Result under test: a reversed cylinder spanning a ferroelectric film has
# barrier U* = pi sigma^2 d/(2 P E), and its nucleation rate per site is
# J = w sqrt(2 P E a d/kT) exp(-U*/kT), a Merz exponential with sqrt(E) prefactor.
# P: spontaneous polarization, E: applied field in film, d: film thickness,
# sigma: wall energy per area, a: area of one reversing column,
# w: hop rate per perimeter site, kT: thermal energy. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import fsolve, minimize_scalar
from scipy.special import j1

nm, MVcm, eV, eps0 = 1e-9, 1e8, const.e, const.epsilon_0
P, sigma, d, T = 0.08, 6e-3, 5*nm, 300.0
a, w, region_radius = 0.2*nm**2, 1e10, 20*nm
E0, eps_film, chi = 0.5*MVcm, 10.0, 5.0
kT = const.k*T


def critical_radius(E):
    return sigma/(2*P*E)


def barrier(E):
    return np.pi*sigma**2*d/(2*P*E)


def rate_formula(E, temperature=T, wall=sigma):
    thermal = const.k*temperature
    top = np.pi*wall**2*d/(2*P*E)
    return w*np.sqrt(2*P*E*a*d/thermal)*np.exp(-top/thermal)


# Numerical maxima of the droplet energies, cylinder and sphere.
def numerical_barrier(E, shape):
    def negative_energy(x):
        r = x*nm
        if shape == "cylinder":
            area, volume = 2*np.pi*r*d, np.pi*r**2*d
        else:
            area, volume = 4*np.pi*r**2, 4*np.pi*r**3/3
        return -(sigma*area - 2*P*E*volume)/eV
    found = minimize_scalar(negative_energy, bounds=(0, 10), method="bounded",
                            options={"xatol": 1e-9})
    return -found.fun*eV


exponents = {}
for shape in ("cylinder", "sphere"):
    low, high = [numerical_barrier(f*MVcm, shape) for f in (0.3, 0.6)]
    exponents[shape] = np.log(high/low)/np.log(2)
assert abs(numerical_barrier(E0, "cylinder")/barrier(E0) - 1) < 1e-7
assert abs(exponents["cylinder"] + 1) < 1e-5
assert abs(exponents["sphere"] + 2) < 1e-5


# Landau droplet, reduced energy (p^2-1)^2/4 - e p + |grad p|^2/2.
wall_reduced = quad(lambda p: np.sqrt(2*(p*p - 1)**2/4), -1, 1)[0]


def landau_density(p, e):
    return (p*p - 1)**2/4 - e*p


def diffuse_barrier(e):
    h = 0.02
    radius = wall_reduced/(2*e)
    count = int((radius + 14)/h)
    rho, face = (np.arange(count) + 0.5)*h, np.arange(1, count)*h
    p = -np.tanh((rho - radius)/np.sqrt(2)) + e/2
    change = 1.0
    for _ in range(40):
        flux = face*np.diff(p)/h
        gradient = rho*h*(p**3 - p - e)
        gradient[:-1] -= flux
        gradient[1:] += flux
        bands = np.zeros((3, count))
        bands[0, 1:] = -face/h
        bands[2, :-1] = -face/h
        bands[1] = rho*h*(3*p*p - 1)
        bands[1, :-1] += face/h
        bands[1, 1:] += face/h
        step = solve_banded((1, 1), bands, -gradient)
        p += step
        change = np.max(np.abs(step))
        if change < 1e-9:
            break
    assert change < 1e-9 and p[0] > 0.9 and p[-1] < -0.9
    outer = np.min(np.roots([1, 0, -1, -e]).real)
    energy = np.sum(face*np.diff(p)**2)/(2*h)
    energy += np.sum(rho*h*(landau_density(p, e) - landau_density(outer, e)))
    return 2*np.pi*energy


def diffuse_ratio(e):
    return diffuse_barrier(e)/(np.pi*wall_reduced**2/(2*e))


error_small, error_large = [abs(diffuse_ratio(e) - 1) for e in (0.04, 0.08)]
assert error_small < 0.02
assert 3 < error_large/error_small < 5
landau_a = 1/(2*eps0*chi)
e_example = E0/(landau_a*P)
wall_length = sigma/(wall_reduced*landau_a*P**2)
wall_width = 2*np.sqrt(2)*wall_length
instability_field = 2/(3*np.sqrt(3))*landau_a*P
wells = np.sort(np.roots([1, 0, -1, -e_example]).real)
drive = landau_density(wells[0], e_example) - landau_density(wells[2], e_example)
drive_ratio = drive/(2*e_example)
assert abs(drive_ratio - 1) < 0.01
diffuse_example = diffuse_ratio(e_example)


# Mean first-passage time of the discrete chain, reflecting at its first state.
def passage_time(start, end, E):
    n = np.arange(start, end + 1)
    energy = (2*sigma*d*np.sqrt(np.pi*a*n) - 2*P*E*a*d*n)/kT
    sites = 2*np.sqrt(np.pi*(n[:-1] + 0.5))
    up = w*sites*np.exp(-np.diff(energy)/2)
    down = np.zeros_like(up)
    down[1:] = (w*sites*np.exp(np.diff(energy)/2))[:-1]
    bands = np.zeros((3, len(up)))
    bands[0, 1:] = -up[:-1]
    bands[1] = up + down
    bands[2, :-1] = -down[1:]
    return solve_banded((1, 1), bands, np.ones(len(up)))[0]


def chain_rate(E):
    n_star = np.pi*critical_radius(E)**2/a
    return 1/passage_time(0, int(4*n_star) + 40, E)


fields = np.array([0.3, 0.4, 0.5, 0.6])*MVcm
chain_ratios = [chain_rate(E)/rate_formula(E) for E in fields]
assert max(abs(x - 1) for x in chain_ratios) < 0.05
E_act = barrier(E0)*E0/kT
E_lo, E_hi = 0.49*MVcm, 0.51*MVcm
slope = -np.log(chain_rate(E_hi)/chain_rate(E_lo))/(1/E_hi - 1/E_lo)
assert abs(slope - E_act - E0/2) < 0.05*MVcm

# Growth after nucleation: integrated drift speed against the discrete chain.
r_star = critical_radius(E0)
n_star = np.pi*r_star**2/a
n_start, n_end = int(4*n_star), int(np.pi*region_radius**2/a)


def inverse_speed(x):
    bias = P*E0*a*d/kT*(1 - r_star/(x*nm))
    return nm/(2*w*np.sqrt(a)*np.sinh(bias))


growth_formula = quad(inverse_speed, np.sqrt(n_start*a/np.pi)/nm,
                      np.sqrt(n_end*a/np.pi)/nm)[0]
growth_chain = passage_time(n_start, n_end, E0)
assert abs(growth_chain/growth_formula - 1) < 0.05
site_count = np.pi*region_radius**2/a
waiting = 1/(site_count*rate_formula(E0))
assert growth_chain < 0.1*waiting

# Saddle of a rectangular nucleus; wall energies 2 sigma and sigma/2.
def rectangle(x, y):
    return 2*(2*y + 0.5*x) - x*y


def rectangle_gradient(v):
    x, y = v
    s = 1e-3
    return [(rectangle(x + s, y) - rectangle(x - s, y))/(2*s),
            (rectangle(x, y + s) - rectangle(x, y - s))/(2*s)]


sides = fsolve(rectangle_gradient, [2.0, 2.0])
shape_ratio = rectangle(*sides)/(barrier(E0)/(sigma*r_star*d))

# Electrostatics: potential per unit sheet charge at wavenumber k.
screen_length, oxide, eps_oxide = 0.01*nm, 1*nm, 3.9


def metal_kernel(k):
    return 1/(eps0*(1/screen_length + eps_film*k/np.tanh(k*d)))


def oxide_kernel(k):
    return 1/(eps0*k*(eps_oxide/np.tanh(k*oxide) + eps_film/np.tanh(k*d)))


def finite_difference_kernel(k):
    cells, interface = 1200, 200
    h = (oxide + d)/cells
    eps = np.where(np.arange(cells) < interface, eps_oxide, eps_film)*eps0
    bands = np.zeros((3, cells - 1))
    bands[1] = (eps[:-1] + eps[1:])*(1/h + k*k*h/2)
    bands[0, 1:] = -eps[1:-1]/h
    bands[2, :-1] = -eps[1:-1]/h
    charge = np.zeros(cells - 1)
    charge[interface - 1] = 1
    return solve_banded((1, 1), bands, charge)[interface - 1]


for k in (0.3/nm, 2/nm):
    assert abs(finite_difference_kernel(k)/oxide_kernel(k) - 1) < 1e-3

x_grid = np.linspace(1e-5, 1000, 200001)
disc_weight = 2*j1(x_grid)**2/x_grid
assert abs(trapezoid(disc_weight, x_grid) - 1) < 2e-3


def electrode_energy(r, kernel):
    uniform = kernel(1e-6/nm)
    loss = trapezoid(disc_weight*(uniform - kernel(x_grid/r)), x_grid)
    return -2*P**2*np.pi*r**2*loss


def screened_barrier(kernel):
    radii = np.linspace(0.02, 2.0, 200)*r_star
    return max(2*np.pi*sigma*r*d - 2*np.pi*P*E0*d*r*r
               + electrode_energy(r, kernel) for r in radii)


metal_barrier = screened_barrier(metal_kernel)
oxide_barrier = screened_barrier(oxide_kernel)
assert oxide_barrier < metal_barrier < barrier(E0)
metal_field = P*metal_kernel(1e-6/nm)/d
oxide_field = P*oxide_kernel(1e-6/nm)/d

# End charge of one unfinished column: spectral and real-space self-energies.
column_radius = np.sqrt(a/np.pi)
spectral = trapezoid(disc_weight*column_radius/(2*eps0*eps_film*x_grid), x_grid)
cap_energy = 2*P**2*a*spectral
chord = quad(lambda angle: 2*np.cos(angle), -np.pi/2, np.pi/2)[0]
edge = 2*P*chord/(4*np.pi*eps0*eps_film)
cap_direct = quad(lambda x: edge*x*nm*2*P*2*np.pi*x*nm*nm,
                  0, column_radius/nm)[0]
assert abs(cap_energy/cap_direct - 1) < 2e-3

print(f"Polarization: {P*100:.1f} uC/cm2")
print(f"Wall energy: {sigma*1000:.1f} mJ/m2")
print(f"Film thickness: {d/nm:.1f} nm")
print(f"Temperature: {T:.0f} K; kT: {kT/eV:.5f} eV")
print(f"Column area: {a/nm**2:.2f} nm2")
print(f"Hop rate per perimeter site: {w:.1e} 1/s")
print(f"Region radius: {region_radius/nm:.0f} nm; sites: {site_count:.0f}")
print(f"Barrier exponent in E, cylinder: {exponents['cylinder']:.4f}")
print(f"Barrier exponent in E, sphere: {exponents['sphere']:.4f}")
print(f"Merz activation field: {E_act/MVcm:.3f} MV/cm")
for E, ratio in zip(fields, chain_ratios):
    J = rate_formula(E)
    print(f"Field {E/MVcm:.1f} MV/cm: r* {critical_radius(E)/nm:.3f} nm, "
          f"U* {barrier(E)/eV:.4f} eV, U*/kT {barrier(E)/kT:.2f}")
    print(f"  site rate {J:.3e} 1/s, region wait {1/(site_count*J):.3e} s, "
          f"chain/formula {ratio:.4f}")
print("The following lines are for E = 0.5 MV/cm:")
print(f"Columns in critical nucleus: {n_star:.2f}")
print(f"Field energy per column / kT: {2*P*E0*a*d/kT:.3f}")
print(f"Rate prefactor: {w*np.sqrt(2*P*E0*a*d/kT):.3e} 1/s")
print(f"Apparent activation field, chain: {slope/MVcm:.3f} MV/cm")
print(f"Apparent activation field, formula: {(E_act+E0/2)/MVcm:.3f} MV/cm")
print(f"Growth time from 2r* to region edge, chain: {growth_chain:.3e} s")
print(f"Growth time, drift formula: {growth_formula:.3e} s")
print(f"Growth time / waiting time: {growth_chain/waiting:.4f}")
print(f"Landau test, relative barrier error at e=0.04: {error_small:.5f}")
print(f"Landau test, relative barrier error at e=0.08: {error_large:.5f}")
print(f"Landau susceptibility input: {chi:.1f}")
print(f"Reduced field in example: {e_example:.4f}")
print(f"Landau wall width: {wall_width/nm:.3f} nm")
print(f"Landau instability field: {instability_field/MVcm:.2f} MV/cm")
print(f"Well energy difference / (2PE): {drive_ratio:.5f}")
print(f"Diffuse-wall barrier / sharp-wall barrier: {diffuse_example:.4f}")
print(f"Rectangular anisotropic / circular barrier: {shape_ratio:.4f}")
print(f"End-charge energy of one column: {cap_energy/eV:.4f} eV")
print(f"Film relative permittivity: {eps_film:.1f}")
print(f"Metal effective screening length: {screen_length/nm:.3f} nm")
print(f"Depolarizing field, imperfect metal: {metal_field/MVcm:.3f} MV/cm")
print(f"Barrier, imperfect metal: {metal_barrier/eV:.4f} eV")
print(f"Barrier ratio, imperfect metal/ideal: {metal_barrier/barrier(E0):.4f}")
print(f"SiO2 interlayer: {oxide/nm:.1f} nm, permittivity {eps_oxide:.1f}")
print(f"Depolarizing field with SiO2: {oxide_field/MVcm:.3f} MV/cm")
print(f"Formal barrier with SiO2: {oxide_barrier/eV:.4f} eV")
print(f"Formal barrier with SiO2 / kT: {oxide_barrier/kT:.2f}")
hot = rate_formula(E0, temperature=350.0)/rate_formula(E0)
stiff = rate_formula(E0, wall=1.1*sigma)/rate_formula(E0)
print(f"Rate ratio, 350 K / 300 K (fixed P, sigma, w): {hot:.3f}")
print(f"Rate ratio for 10 percent higher wall energy: {stiff:.4f}")
print("success")
```

It prints:

```
Polarization: 8.0 uC/cm2
Wall energy: 6.0 mJ/m2
Film thickness: 5.0 nm
Temperature: 300 K; kT: 0.02585 eV
Column area: 0.20 nm2
Hop rate per perimeter site: 1.0e+10 1/s
Region radius: 20 nm; sites: 6283
Barrier exponent in E, cylinder: -1.0000
Barrier exponent in E, sphere: -2.0000
Merz activation field: 8.533 MV/cm
Field 0.3 MV/cm: r* 1.250 nm, U* 0.7353 eV, U*/kT 28.44
  site rate 4.779e-03 1/s, region wait 3.330e-02 s, chain/formula 1.0033
Field 0.4 MV/cm: r* 0.937 nm, U* 0.5515 eV, U*/kT 21.33
  site rate 6.761e+00 1/s, region wait 2.354e-05 s, chain/formula 1.0082
Field 0.5 MV/cm: r* 0.750 nm, U* 0.4412 eV, U*/kT 17.07
  site rate 5.387e+02 1/s, region wait 2.954e-07 s, chain/formula 1.0169
Field 0.6 MV/cm: r* 0.625 nm, U* 0.3677 eV, U*/kT 14.22
  site rate 1.014e+04 1/s, region wait 1.569e-08 s, chain/formula 1.0309
The following lines are for E = 0.5 MV/cm:
Columns in critical nucleus: 8.84
Field energy per column / kT: 1.931
Rate prefactor: 1.390e+10 1/s
Apparent activation field, chain: 8.810 MV/cm
Apparent activation field, formula: 8.783 MV/cm
Growth time from 2r* to region edge, chain: 2.150e-09 s
Growth time, drift formula: 2.152e-09 s
Growth time / waiting time: 0.0073
Landau test, relative barrier error at e=0.04: 0.00809
Landau test, relative barrier error at e=0.08: 0.03277
Landau susceptibility input: 5.0
Reduced field in example: 0.0553
Landau wall width: 0.249 nm
Landau instability field: 3.48 MV/cm
Well energy difference / (2PE): 0.99962
Diffuse-wall barrier / sharp-wall barrier: 0.9845
Rectangular anisotropic / circular barrier: 1.2732
End-charge energy of one column: 0.0193 eV
Film relative permittivity: 10.0
Metal effective screening length: 0.010 nm
Depolarizing field, imperfect metal: 0.177 MV/cm
Barrier, imperfect metal: 0.4090 eV
Barrier ratio, imperfect metal/ideal: 0.9271
SiO2 interlayer: 1.0 nm, permittivity 3.9
Depolarizing field with SiO2: 3.063 MV/cm
Formal barrier with SiO2: 0.0641 eV
Formal barrier with SiO2 / kT: 2.48
Rate ratio, 350 K / 300 K (fixed P, sigma, w): 10.601
Rate ratio for 10 percent higher wall energy: 0.0278
success
```
